# Why Newton Iteration Overshoots in Diode Crossbars, and How Limiting Cures It: a program that tests the result

```python
"""
Newton iteration for a crossbar of diodes in series with memory resistors.

Result under test: plain Newton from zero bias sends a selected diode to almost
the full supply; it then recovers by a = n*k*T/q per iteration.  Limiting the
voltage by the predicted current, v + a*log(1 + step/a), removes the overshoot
of a single cell and nearly all of it in the array tested here.

Symbols: v diode voltage, i = Is*(exp(v/a)-1) diode current, d = di/dv,
e open-circuit voltage at a diode, R resistance (matrix) seen by the diodes,
z = (v - root)/a.  Volts, amperes, ohms unless a name says otherwise.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.optimize import brentq

q, kB = const.e, const.k
temperature, ideality, Is = 300.0, 1.2, 1e-16
supply, r_low, r_high = 3.0, 1e5, 1e7
r_driver, r_wire, size = 1e3, 5.0, 6
thermal_voltage = kB * temperature / q
a = ideality * thermal_voltage
TOL = 1e-9   # largest accepted voltage error in the circuit equation


def limit(v_old, v_new, slope):
    """Limit upward moves by matching current; leave downward moves alone."""
    base = np.maximum(v_old, 0.0)
    rise = np.maximum(v_new - base, 0.0)
    return np.where(v_new > base, base + slope * np.log1p(rise / slope), v_new)


def exponential_law(slope, saturation):
    def law(v):
        return (saturation * np.expm1(v / slope),
                saturation * np.exp(v / slope) / slope)
    return law


def cell_newton(law, e, R, slope, start=0.0, limited=False):
    """Newton path of one diode behind a resistor R and a source e."""
    path = [start]
    for _ in range(2000):
        v = path[-1]
        i, d = law(v)
        error = e - v - R * i
        if abs(error) < TOL:
            return np.array(path)
        new = v + error / (1 + R * d)
        path.append(float(limit(v, new, slope)) if limited else new)
    raise AssertionError("single-cell iteration did not converge")


def cell_root(law, e, R):
    return brentq(lambda v: v + R * law(v)[0] - e, 0.0, min(e, 1.4), xtol=1e-14)


# ---------- one cell ----------
diode = exponential_law(a, Is)
root = cell_root(diode, supply, r_low)
i_root = diode(root)[0]
plain = cell_newton(diode, supply, r_low, a)
soft = cell_newton(diode, supply, r_low, a, limited=True)
n_plain, n_soft = len(plain) - 1, len(soft) - 1
z_first = (plain[1] - root) / a
assert abs(plain[-1] - root) < 1e-9 and abs(soft[-1] - root) < 1e-9
assert abs(plain[1] - supply / (1 + r_low * Is / a)) < 1e-12
assert np.all(np.diff(plain[1:]) < 0) and np.all(plain[1:] > root - 1e-10)
assert np.all(np.diff(soft) > 0) and np.all(soft < root + 1e-10)
assert abs(n_plain - 1 - (z_first + 4)) < 2
assert n_soft * 4 < n_plain

# near the root the steps follow z -> z - 1 + exp(-z), up to order a/(R*i)
z_path = (plain[1:] - root) / a
map_error = np.max(np.abs(z_path[1:] - (z_path[:-1] - 1 + np.exp(-z_path[:-1]))))
assert map_error < 2 * a / (r_low * i_root)

# the limited iteration is Newton's method with the current as the unknown
current = 0.0
for v in soft[1:]:
    g = a * np.log1p(current / Is) + r_low * current - supply
    current -= g / (a / (current + Is) + r_low)
    assert abs(a * np.log1p(current / Is) - v) < 1e-9
# early gain of the limited iteration
for v, nxt in zip(soft[:-1], soft[1:]):
    if r_low * diode(v)[1] < 1e-3:
        assert abs((nxt - v) / (a * np.log1p((supply - v) / a)) - 1) < 2e-3

# starting at the knee R*d = 1
knee = a * np.log(a / (r_low * Is))
knee_plain = cell_newton(diode, supply, r_low, a, start=knee)
knee_soft = cell_newton(diode, supply, r_low, a, start=knee, limited=True)
assert len(knee_plain) > 3 * len(knee_soft)

# supply scan
scan = []
for e in (1.5, 3.0, 6.0):
    p = cell_newton(diode, e, r_low, a)
    s = cell_newton(diode, e, r_low, a, limited=True)
    z1 = (p[1] - cell_root(diode, e, r_low)) / a
    assert abs(len(p) - 2 - (z1 + 4)) < 2
    scan.append((e, z1, len(p) - 1, len(s) - 1))

# current drive: a mild ratio is iterated in full, the real one only once
ratio_test = 300.0
v, drive_steps, drive_first = 0.0, 0, None
drive_root = a * np.log1p(ratio_test)
while abs(v - drive_root) > 1e-9 * a:
    i, d = diode(v)
    v += (ratio_test * Is - i) / d
    drive_steps += 1
    drive_first = v if drive_first is None else drive_first
    assert drive_steps < 1000
assert abs(drive_first / (a * ratio_test) - 1) < 1e-12
assert abs(drive_steps - 1 - ((drive_first - drive_root) / a + 4)) < 2
drive_overshoot = i_root / diode(0.0)[1]
overflow_voltage = a * np.log(np.finfo(float).max)

# ---------- the array ----------
cells = [(r, c) for r in range(size) for c in range(size)]
count = len(cells)
selected_row, selected_columns = size - 1, (0, 1, 2, 3)
row_bias = np.array([supply if r == selected_row else 0.0 for r in range(size)])
col_bias = np.array([0.0 if c in selected_columns else supply
                     for c in range(size)])
r_cell = np.array([r_low if (r + c) % 2 else r_high for r, c in cells])
open_v = np.array([row_bias[r] - col_bias[c] for r, c in cells])
R = np.diag(r_cell)
for m, (r, c) in enumerate(cells):
    for k, (s, t) in enumerate(cells):
        if r == s:
            R[m, k] += r_driver + r_wire * min(c, t)
        if c == t:
            R[m, k] += r_driver + r_wire * min(r, s)
assert np.linalg.eigvalsh(R)[0] >= r_low * (1 - 1e-9)


def right_side(v):
    return open_v - v + a + Is * R.sum(axis=1)


def array_step(v):
    """Plain Newton step in voltage, solved through the linearised currents."""
    shifted_current = np.linalg.solve(np.diag(a / Is * np.exp(-v / a)) + R,
                                      right_side(v))
    return open_v - R @ (shifted_current - Is)


def array_newton(limited):
    path = [np.zeros(count)]
    for _ in range(400):
        v = path[-1]
        if np.max(np.abs(open_v - v - R @ diode(v)[0])) < TOL:
            return np.array(path)
        new = array_step(v)
        path.append(limit(v, new, a) if limited else new)
    raise AssertionError("array iteration did not converge")


def nodal_step(v):
    """The same step from Kirchhoff's current law at every wire node."""
    G = np.zeros((3 * count, 3 * count))
    b = np.zeros(3 * count)

    def connect(m, k, g):
        G[m, m] += g
        G[k, k] += g
        G[m, k] -= g
        G[k, m] -= g

    i, d = diode(v)
    for m, (r, c) in enumerate(cells):
        row_node, col_node, inner = m, count + m, 2 * count + m
        if c == 0:
            G[row_node, row_node] += 1 / r_driver
            b[row_node] += row_bias[r] / r_driver
        else:
            connect(row_node, row_node - 1, 1 / r_wire)
        if r == 0:
            G[col_node, col_node] += 1 / r_driver
            b[col_node] += col_bias[c] / r_driver
        else:
            connect(col_node, col_node - size, 1 / r_wire)
        connect(inner, col_node, 1 / r_cell[m])
        connect(row_node, inner, d[m])
        b[row_node] -= i[m] - d[m] * v[m]
        b[inner] += i[m] - d[m] * v[m]
    u = np.linalg.solve(G, b)
    return u[:count] - u[2 * count:]


hard_path, soft_path = array_newton(False), array_newton(True)
array_root = soft_path[-1]
assert np.max(np.abs(hard_path[-1] - array_root)) < 1e-7
trial = np.random.default_rng(3).uniform(-0.1, 0.75, count)
assert np.max(np.abs(nodal_step(trial) - array_step(trial))) < 1e-7
assert np.max(np.abs(nodal_step(array_root) - array_root)) < 1e-7

# the step at the overshoot, from its definition, with many digits
mp.mp.dps = 90
v1 = hard_path[1]
i_mp = [mp.mpf(Is) * (mp.exp(mp.mpf(x) / mp.mpf(a)) - 1) for x in v1]
d_mp = [(x + mp.mpf(Is)) / mp.mpf(a) for x in i_mp]
jac, rhs = mp.matrix(count, count), mp.matrix(count, 1)
for m in range(count):
    rhs[m] = mp.mpf(open_v[m]) - mp.mpf(v1[m])
    for k in range(count):
        jac[m, k] = (1 if m == k else 0) + mp.mpf(R[m, k]) * d_mp[k]
        rhs[m] -= mp.mpf(R[m, k]) * i_mp[k]
delta_mp = mp.lu_solve(jac, rhs)
delta_exact = np.array([float(delta_mp[m]) for m in range(count)])
assert np.max(np.abs(delta_exact - (hard_path[2] - v1))) < 1e-9
active = np.array([r == selected_row and c in selected_columns
                   for r, c in cells])
assert np.max(np.abs(delta_exact[active] / a + 1)) < 1e-12

# bound on the departure from a fall of exactly a, every diode and iteration
for v, nxt in zip(hard_path[:-1], hard_path[1:]):
    bound = np.linalg.norm(right_side(v)) / (r_low * diode(v)[1])
    assert np.all(np.abs(nxt - v + a) <= bound * (1 + 1e-9) + 1e-10)
array_z = np.max((v1 - array_root)[active]) / a
n_hard, n_array_soft = len(hard_path) - 1, len(soft_path) - 1
assert abs(n_hard - 1 - (array_z + 4)) < 3
assert n_array_soft * 3 < n_hard
current_use = max(np.max(diode(v)[0] * r_cell) for v in soft_path) / supply
assert current_use < 1.001
soft_excess = np.max((soft_path - array_root)[:, active]) / a

# ---------- effects left out of the model (rough inputs) ----------
doping, area, height = 1e23, 1e-14, 250e-9           # m^-3, m^2, m
diffusivity, lifetime, n_intrinsic = 1e-3, 1e-9, 1e16  # m^2/s, s, m^-3
gap_eV, mass_ratio, built_in, conductivity = 1.12, 0.2, 0.9, 30.0
critical_field, eps = 6e7, 11.7 * const.epsilon_0     # V/m, F/m
knee_current = q * doping * diffusivity * area / height


def injection_law(v):
    i0, d0 = diode(v)
    x = i0 / knee_current
    return i0 / np.sqrt(1 + x), d0 * (1 + x / 2) / (1 + x) ** 1.5


inj_path = cell_newton(injection_law, supply, r_low, a)
inj_root = cell_root(injection_law, supply, r_low)
inj_step = inj_path[5] - inj_path[6]
assert abs(inj_step / (2 * a) - 1) < 1e-3
assert abs(len(inj_path) - 2 - ((inj_path[1] - inj_root) / (2 * a) + 4)) < 2
inj_soft = cell_newton(injection_law, supply, r_low, 2 * a, limited=True)

hot = 358.0
a_hot = ideality * kB * hot / q
Is_hot = Is * (hot / temperature) ** (3 / ideality) * np.exp(
    gap_eV * q / (ideality * kB) * (1 / temperature - 1 / hot))
hot_law = exponential_law(a_hot, Is_hot)
hot_plain = cell_newton(hot_law, supply, r_low, a_hot)
hot_soft = cell_newton(hot_law, supply, r_low, a_hot, limited=True)
heating = supply * i_root * height / (conductivity * area)

width = np.sqrt(2 * eps * (supply + built_in) / (q * doping))
field = 2 * (supply + built_in) / width
breakdown = eps * critical_field ** 2 / (2 * q * doping)
mass, gap = mass_ratio * const.m_e, gap_eV * q
tunnel_exponent = 4 * np.sqrt(2 * mass) * gap ** 1.5 / (3 * q * const.hbar * field)
tunnel = area * np.sqrt(2 * mass) * q ** 3 * field * supply / (
    4 * np.pi ** 3 * const.hbar ** 2 * np.sqrt(gap)) * np.exp(-tunnel_exponent)
generation = q * n_intrinsic * width * area / (2 * lifetime)

# ---------- printed numbers ----------
def row(values, digits=4):
    return " ".join(f"{x:.{digits}f}" for x in values)


print(f"inputs: supply {supply} V, T {temperature} K, n {ideality}, Is {Is:.1e} A")
print(f"cells {r_low:.0e} and {r_high:.0e} ohm, driver {r_driver:.0f} ohm,"
      f" wire {r_wire:.0f} ohm per cell")
print(f"kT/q {1e3*thermal_voltage:.3f} mV, a = n kT/q {1e3*a:.3f} mV")
print("ONE CELL, 100 kohm")
print(f"R Is/a at zero bias {r_low*Is/a:.2e}")
print(f"root {root:.5f} V, current {1e6*i_root:.3f} uA")
print(f"first plain iterate {plain[1]:.5f} V, overshoot {plain[1]-root:.4f} V"
      f" = {z_first:.2f} a")
print(f"diode current there {diode(plain[1])[0]:.2e} A,"
      f" R d there {r_low*diode(plain[1])[1]:.2e}")
print("plain iterates 0 to 5 (V):", row(plain[:6]))
print("last 7 plain z:", " ".join(f"{x:.2e}" for x in z_path[-7:]))
print(f"largest error of the z map {map_error:.4f}, a/(R i) {a/(r_low*i_root):.4f}")
print("limited iterates (V):", row(soft))
print(f"iterations: plain {n_plain}, limited {n_soft}")
print(f"knee start {knee:.4f} V, next plain iterate {knee_plain[1]:.4f} V")
print(f"iterations from knee: plain {len(knee_plain)-1}, limited {len(knee_soft)-1}")
for e, z1, n1, n2 in scan:
    print(f"supply {e} V: overshoot {z1:.2f} a, plain {n1}, limited {n2} iterations")
print(f"current drive at I/Is = {ratio_test:.0f}: first {drive_first:.3f} V,"
      f" {drive_steps} iterations")
print(f"current drive at {1e6*i_root:.3f} uA: first iterate {drive_overshoot:.2e} V")
print(f"exp(v/a) overflows double precision above {overflow_voltage:.2f} V")
print(f"ARRAY {size} x {size}, selected row {selected_row+1}, columns 1 to 4")
print("selected diodes, root (V):", row(array_root[active]))
print("selected currents (uA):", row(1e6*diode(array_root[active])[0]))
print("selected diodes, first plain iterate (V):", row(v1[active]))
print("their next fall (mV):", row(-1e3*delta_exact[active], 3))
print(f"largest overshoot {array_z:.2f} a")
print(f"iterations: plain {n_hard}, limited {n_array_soft}")
print(f"limited: largest excess over root {soft_excess:.3f} a,"
      f" largest r_cell i/V {current_use:.3f}")
print("NEGLECTED EFFECTS, rough inputs")
print(f"doping {doping*1e-6:.0e} cm^-3, area {area*1e18:.0f} nm^2,"
      f" height {height*1e9:.0f} nm")
print(f"diffusivity {diffusivity*1e4:.0f} cm2/s, lifetime {lifetime*1e9:.0f} ns,"
      f" ni {n_intrinsic*1e-6:.0e} cm^-3")
print(f"gap {gap_eV} eV, tunnelling mass {mass_ratio} m_e, built-in {built_in} V,"
      f" heat conductivity {conductivity:.0f} W/(m K)")
print(f"high injection: knee current {1e6*knee_current:.3f} uA,"
      f" root {inj_root:.4f} V")
print(f"high injection: fall per step {1e3*inj_step:.3f} mV, plain"
      f" {len(inj_path)-1}, limited with 2a {len(inj_soft)-1} iterations")
print(f"at {hot:.0f} K: a {1e3*a_hot:.3f} mV, Is {Is_hot:.2e} A,"
      f" root {hot_plain[-1]:.4f} V")
print(f"at {hot:.0f} K: plain {len(hot_plain)-1}, limited {len(hot_soft)-1} iterations")
print(f"self-heating if all heat crosses the pillar {heating:.0f} K")
print(f"reverse cells: depletion width {width*1e9:.0f} nm,"
      f" peak field {field*1e-8:.3f} MV/cm")
print(f"avalanche voltage of a thick layer {breakdown:.1f} V for critical field"
      f" {critical_field*1e-8:.1f} MV/cm")
print(f"tunnelling exponent {tunnel_exponent:.0f}, current {tunnel:.0e} A")
print(f"generation leakage {generation:.1e} A per cell")
print("no test failed")
```

Printed output:

```
inputs: supply 3.0 V, T 300.0 K, n 1.2, Is 1.0e-16 A
cells 1e+05 and 1e+07 ohm, driver 1000 ohm, wire 5 ohm per cell
kT/q 25.852 mV, a = n kT/q 31.022 mV
ONE CELL, 100 kohm
R Is/a at zero bias 3.22e-10
root 0.81007 V, current 21.899 uA
first plain iterate 3.00000 V, overshoot 2.1899 V = 70.59 a
diode current there 9.96e+25 A, R d there 3.21e+32
plain iterates 0 to 5 (V): 0.0000 3.0000 2.9690 2.9380 2.9069 2.8759
last 7 plain z: 1.70e+00 8.83e-01 2.95e-01 3.91e-02 7.44e-04 2.73e-07 3.58e-14
largest error of the z map 0.0023, a/(R i) 0.0142
limited iterates (V): 0.0000 0.1421 0.2828 0.4219 0.5594 0.6945 0.7977 0.8100 0.8101 0.8101
iterations: plain 76, limited 9
knee start 0.6780 V, next plain iterate 1.8235 V
iterations from knee: plain 38, limited 4
supply 1.5 V: overshoot 23.35 a, plain 29, limited 10 iterations
supply 3.0 V: overshoot 70.59 a, plain 76, limited 9 iterations
supply 6.0 V: overshoot 166.44 a, plain 172, limited 8 iterations
current drive at I/Is = 300: first 9.307 V, 300 iterations
current drive at 21.899 uA: first iterate 6.79e+09 V
exp(v/a) overflows double precision above 22.02 V
ARRAY 6 x 6, selected row 6, columns 1 to 4
selected diodes, root (V): 0.8091 0.6686 0.8091 0.6686
selected currents (uA): 21.2608 0.2288 21.2587 0.2288
selected diodes, first plain iterate (V): 3.0000 3.0000 3.0000 3.0000
their next fall (mV): 31.022 31.022 31.022 31.022
largest overshoot 75.15 a
iterations: plain 81, limited 9
limited: largest excess over root 0.005 a, largest r_cell i/V 0.767
NEGLECTED EFFECTS, rough inputs
doping 1e+17 cm^-3, area 10000 nm^2, height 250 nm
diffusivity 10 cm2/s, lifetime 1 ns, ni 1e+10 cm^-3
gap 1.12 eV, tunnelling mass 0.2 m_e, built-in 0.9 V, heat conductivity 30 W/(m K)
high injection: knee current 0.641 uA, root 0.9166 V
high injection: fall per step 62.045 mV, plain 39, limited with 2a 7 iterations
at 358 K: a 37.020 mV, Is 5.40e-14 A, root 0.7350 V
at 358 K: plain 67, limited 7 iterations
self-heating if all heat crosses the pillar 55 K
reverse cells: depletion width 225 nm, peak field 0.347 MV/cm
avalanche voltage of a thick layer 11.6 V for critical field 0.6 MV/cm
tunnelling exponent 104, current 2e-48 A
generation leakage 1.8e-15 A per cell
no test failed
```
